# Does echo modulation depth grow with the nuclear gyromagnetic ratio?: a program that tests the result

```python
"""
Result under test: two-pulse electron spin echo modulation by one nucleus.
In weak coupling (b << B0), for delays with gamma b tau << 1 and without
quadrupole coupling,
  1 - V(tau) = (8/3) I(I+1) (3 b sin(theta) cos(theta) / B0)^2 sin^4(w_I tau/2)
  b = (mu0/4pi) g muB / r^3   (dipolar field scale of the electron, tesla)
so the depth does not contain the nuclear gyromagnetic ratio gamma.
V: echo amplitude relative to no coupling; tau: pulse separation;
I: nuclear spin; r: electron-nucleus distance; theta: angle of r to field B0;
w_I = gamma B0. Depth: largest 1 - V within one nuclear Larmor period.
The reference is a simulation with the full laboratory-frame Hamiltonian,
ideal pulses and unpolarized nuclei. Angular frequencies are in rad/us.
"""
import numpy as np
from scipy import constants as const

pc = const.physical_constants
G_E = abs(pc["electron g factor"][0])
MU_B = pc["Bohr magneton"][0]
MU_N = pc["nuclear magneton"][0]
G_H = pc["proton g factor"][0]
G_D = pc["deuteron g factor"][0]
TWO_PI = 2 * np.pi
PERIOD = np.linspace(0, 1, 401)      # tau in nuclear Larmor periods


def spin_matrices(spin):
    m = spin - np.arange(int(round(2 * spin + 1)))
    plus = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2 + 0j, (plus - plus.T) / 2j, np.diag(m) + 0j]


def gamma_of(g_n):
    """Gyromagnetic ratio in rad/us per tesla."""
    return g_n * MU_N / const.hbar * 1e-6


def dipole_field(r_nm):
    """b in tesla."""
    return const.mu_0 / (4 * np.pi) * G_E * MU_B / (r_nm * 1e-9) ** 3


def quadrupole(ops, theta, coupling_mhz):
    """Axial spin-1 quadrupole term, axis along the electron-nucleus line."""
    along = np.sin(theta) * ops[0] + np.cos(theta) * ops[2]
    return TWO_PI * 0.75 * coupling_mhz * (along @ along - 2 / 3 * np.eye(3))


def simulate(spin, g_n, r_nm, b0, theta, x, contact_mhz=0.0, quad_mhz=0.0):
    """Echo V at tau = x Larmor periods, from the full Hamiltonian."""
    nuc = spin_matrices(spin)
    dim = len(nuc[0])
    S = [np.kron(s, np.eye(dim)) for s in spin_matrices(0.5)]
    N = [np.kron(np.eye(2), n) for n in nuc]
    direction = [np.sin(theta), 0.0, np.cos(theta)]
    Sn = sum(c * s for c, s in zip(direction, S))
    Nn = sum(c * n for c, n in zip(direction, N))
    SN = sum(s @ n for s, n in zip(S, N))
    # moments: electron -g muB S, nucleus +g_n muN I
    energy = (const.mu_0 / (4 * np.pi) * (-G_E * MU_B) * (g_n * MU_N)
              / (r_nm * 1e-9) ** 3)
    H = energy / const.hbar * 1e-6 * (SN - 3 * Sn @ Nn)
    H = H + G_E * MU_B * b0 / const.hbar * 1e-6 * S[2]
    H = H - gamma_of(g_n) * b0 * N[2] + TWO_PI * contact_mhz * SN
    if quad_mhz:
        H = H + np.kron(np.eye(2), quadrupole(nuc, theta, quad_mhz))
    E, U = np.linalg.eigh(H)
    tau = np.atleast_1d(x) * TWO_PI / (gamma_of(g_n) * b0)
    P = (U[None] * np.exp(-1j * tau[:, None] * E)[:, None, :]) @ U.conj().T
    W = P @ (-2j * S[0]) @ P              # delay, pi pulse about x, delay
    rho = W @ (-S[1]) @ W.conj().transpose(0, 2, 1)   # after pi/2 pulse: -Sy
    return np.einsum("ij,tji->t", S[1], rho).real / np.trace(S[1] @ S[1]).real


def depth(*args, **kwargs):
    return np.max(1 - simulate(*args, PERIOD, **kwargs))


def local_fields(r_nm, b0, theta):
    """Fields (x, z) at the nucleus for electron spin up and down, tesla."""
    b = dipole_field(r_nm)
    side = b * np.array([3 * np.sin(theta) * np.cos(theta),
                         3 * np.cos(theta) ** 2 - 1])
    return np.array([0, b0]) - side / 2, np.array([0, b0]) + side / 2


def half_formula(r_nm, b0, theta, x):
    """Spin-1/2 echo from the geometry of the two local fields; also k."""
    up, down = local_fields(r_nm, b0, theta)
    nu, nd = np.linalg.norm(up), np.linalg.norm(down)
    k = ((up[0] * down[1] - up[1] * down[0]) / (nu * nd)) ** 2
    wave = np.sin(np.pi * x * nu / b0) ** 2 * np.sin(np.pi * x * nd / b0) ** 2
    return 1 - 2 * k * wave, k


def weak_depth(spin, r_nm, b0, theta):
    tilt = 3 * dipole_field(r_nm) * np.sin(theta) * np.cos(theta) / b0
    return 8 / 3 * spin * (spin + 1) * tilt ** 2


R, B0, TH = 0.4, 0.35, np.pi / 4
print(f"distance r = {R:.2f} nm, field B0 = {B0:.2f} T, "
      f"theta = {np.degrees(TH):.0f} deg")
print(f"electron frequency = {G_E*MU_B*B0/const.h*1e-9:.3f} GHz")
print(f"dipolar field scale b = {dipole_field(R)*1e3:.2f} mT, "
      f"b/B0 = {dipole_field(R)/B0:.4f}")

# Couplings and k from frequencies, for each isotope separately
k_geometry = half_formula(R, B0, TH, PERIOD)[1]
for name, g_n in (("proton", G_H), ("deuteron", G_D)):
    nu_I = gamma_of(g_n) * B0 / TWO_PI
    T = gamma_of(g_n) * dipole_field(R) / TWO_PI
    A = T * (3 * np.cos(TH) ** 2 - 1)
    B = 3 * T * np.sin(TH) * np.cos(TH)
    n1, n2 = np.hypot(nu_I - A / 2, B / 2), np.hypot(nu_I + A / 2, B / 2)
    k = (B * nu_I / (n1 * n2)) ** 2
    assert abs(k / k_geometry - 1) < 1e-10
    print(f"{name}: Larmor {nu_I:.4f} MHz, T {T:.4f} MHz, "
          f"A {A:.4f} MHz, B {B:.4f} MHz")
    print(f"{name}: B/Larmor = {B/nu_I:.5f}, k = {k:.5f}, "
          f"tau of first maximum about {500/nu_I:.1f} ns")
up, down = local_fields(R, B0, TH)
angle = np.degrees(np.arctan2(down[0], down[1]) - np.arctan2(up[0], up[1]))
print(f"angle between the two local fields = {angle:.3f} deg")
print(f"weak-coupling k = {weak_depth(0.5, R, B0, TH)/2:.5f}")

# Closed echo formulas against the full simulation. The tolerance covers the
# nonsecular dipolar terms, which the formulas drop.
worst = 0.0
for theta in np.radians([0, 20, 45, 70, 90]):
    v_half, _ = half_formula(R, B0, theta, PERIOD)
    sim_h = simulate(0.5, G_H, R, B0, theta, PERIOD)
    sim_d = simulate(1, G_D, R, B0, theta, PERIOD)
    worst = max(worst, np.max(abs(sim_h - v_half)),
                np.max(abs(sim_d - (4 * v_half ** 2 - 1) / 3)))
assert worst < 1e-4
print(f"largest error of closed echo formulas = {worst:.1e}")

# General-spin rotation formula in stronger coupling
v_half, _ = half_formula(0.3, B0, TH, PERIOD[1:-1])
half_angle = np.arccos(np.clip(v_half, -1, 1))
for spin in (1, 1.5, 2.5):
    n = 2 * spin + 1
    small = half_angle < 1e-6
    safe = np.where(small, 1.0, half_angle)
    character = np.where(small, 1.0, np.sin(n * safe) / (n * np.sin(safe)))
    sim = simulate(spin, G_D, 0.3, B0, TH, PERIOD[1:-1])
    assert np.max(abs(sim - character)) < 5e-3

# Same spin, different gamma: the echo is one curve in Larmor periods
for r in (0.25, R):
    slow = simulate(0.5, G_D, r, B0, TH, PERIOD)
    fast = simulate(0.5, G_H, r, B0, TH, PERIOD)
    assert np.max(abs(slow - fast)) < 5e-3 * (0.25 / r) ** 3
d_h, d_d = depth(0.5, G_H, R, B0, TH), depth(1, G_D, R, B0, TH)
d_fake = depth(0.5, G_D, R, B0, TH)
print(f"depth: proton {d_h:.5f}, deuteron {d_d:.5f}, ratio {d_d/d_h:.4f}")
print(f"depth: spin 1/2 given the deuteron g factor {d_fake:.5f}")
print(f"weak-coupling depth: proton {weak_depth(0.5, R, B0, TH):.5f}, "
      f"deuteron {weak_depth(1, R, B0, TH):.5f}")
print(f"gamma ratio D/H = {G_D/G_H:.5f}, squared = {(G_D/G_H)**2:.5f}, "
      f"inverse square = {(G_H/G_D)**2:.2f}")

# Distance dependence and the limit of the factor 8/3
print("r (nm), proton depth, deuteron depth, ratio:")
for r in (0.25, 0.3, 0.4, 0.6, 0.8):
    h, d = depth(0.5, G_H, r, B0, TH), depth(1, G_D, r, B0, TH)
    assert abs(d - (8 / 3 * h - 4 / 3 * h * h)) < 1e-2 * d + 1e-6
    print(f"  {r:.2f}  {h:.6f}  {d:.6f}  {d/h:.4f}")
assert abs(d / h / (8 / 3) - 1) < 5e-3
for spin, g_n in ((0.5, G_H), (1, G_D)):
    assert abs(depth(spin, g_n, 0.8, B0, TH)
               / weak_depth(spin, 0.8, B0, TH) - 1) < 5e-3

r_ratio = depth(0.5, G_H, 0.5, B0, TH) / depth(0.5, G_H, 1.0, B0, TH)
b_ratio = depth(0.5, G_H, 0.6, B0, TH) / depth(0.5, G_H, 0.6, 2 * B0, TH)
assert abs(r_ratio / 64 - 1) < 0.01 and abs(b_ratio / 4 - 1) < 0.01
print(f"depth ratio, r = 0.5 nm over 1.0 nm: {r_ratio:.3f}")
print(f"depth ratio, B0 = 0.35 T over 0.70 T (r = 0.6 nm): {b_ratio:.4f}")

# Spin factor, all with the proton g factor
base = depth(0.5, G_H, 0.8, B0, TH)
print("spin I, simulated depth relative to I=1/2, (4/3)I(I+1), r = 0.8 nm:")
for spin in (1, 1.5, 2.5):
    ratio = depth(spin, G_H, 0.8, B0, TH) / base
    law = 4 / 3 * spin * (spin + 1)
    assert abs(ratio / law - 1) < 0.01
    print(f"  {spin:.1f}  {ratio:.4f}  {law:.4f}")

# Orientation average at half a Larmor period
nodes, weights = np.polynomial.legendre.leggauss(24)
averages = []
for spin, g_n in ((0.5, G_H), (1, G_D)):
    mean = sum(w / 2 * (1 - simulate(spin, g_n, R, B0, np.arccos(c), 0.5)[0])
               for c, w in zip(nodes, weights))
    weak = 8 / 3 * spin * (spin + 1) * 6 / 5 * (dipole_field(R) / B0) ** 2
    assert abs(mean / weak - 1) < 0.04    # next order in b/B0
    averages.append(mean)
    print(f"orientation average, I={spin}: depth {mean:.5f}, weak {weak:.5f}")
print(f"orientation-averaged ratio D/H = {averages[1]/averages[0]:.4f}")

# A contact coupling well below the nuclear Larmor frequency changes the depth
# only at higher order
contact = 1.0
d_contact = depth(0.5, G_H, R, B0, TH, contact_mhz=contact)
assert abs(d_contact / d_h - 1) < 0.02
print(f"proton depth with contact coupling {contact:.1f} MHz = {d_contact:.5f}")

# Deuteron quadrupole coupling: perturbation sum and later beating
K_Q, RQ = 0.2, 0.8
ops = spin_matrices(1)
w_I = gamma_of(G_D) * B0
T = gamma_of(G_D) * dipole_field(RQ)
hyperfine = (T * (3 * np.cos(TH) ** 2 - 1) * ops[2]
             + 3 * T * np.sin(TH) * np.cos(TH) * ops[0])
E, U = np.linalg.eigh(-w_I * ops[2] + quadrupole(ops, TH, K_Q))
element = abs(U.conj().T @ hyperfine @ U) ** 2
tau = PERIOD * TWO_PI / w_I
total = np.zeros_like(tau)
for m in range(3):
    for n in range(3):
        if m != n:
            gap = E[m] - E[n]
            total += 8 / 3 * element[m, n] * np.sin(gap * tau / 2) ** 4 / gap**2
with_q = 1 - simulate(1, G_D, RQ, B0, TH, PERIOD, quad_mhz=K_Q)
assert np.max(abs(with_q - total)) < 5e-3 * np.max(with_q)
print(f"quadrupole coupling {K_Q:.1f} MHz, r = {RQ:.1f} nm: "
      f"first-period ratio D/H = {np.max(with_q)/base:.4f}")
gaps = np.diff(np.sort(E)) / TWO_PI
splitting = abs(gaps[1] - gaps[0])
late = w_I / TWO_PI / (2 * splitting) + np.linspace(-0.5, 0.5, 401)
late_q = np.max(1 - simulate(1, G_D, RQ, B0, TH, late, quad_mhz=K_Q))
late_0 = np.max(1 - simulate(1, G_D, RQ, B0, TH, late))
assert 0.4 < late_q / late_0 < 0.6
print(f"quadrupole splitting = {splitting:.4f} MHz, "
      f"opposite phase at tau = {0.5/splitting:.2f} us")
print(f"largest 1-V near that tau: with quadrupole {late_q:.6f}, "
      f"without {late_0:.6f}")
print("success")
```

Output:

```
distance r = 0.40 nm, field B0 = 0.35 T, theta = 45 deg
electron frequency = 9.809 GHz
dipolar field scale b = 29.01 mT, b/B0 = 0.0829
proton: Larmor 14.9021 MHz, T 1.2354 MHz, A 0.6177 MHz, B 1.8531 MHz
proton: B/Larmor = 0.12435, k = 0.01536, tau of first maximum about 33.6 ns
deuteron: Larmor 2.2876 MHz, T 0.1896 MHz, A 0.0948 MHz, B 0.2845 MHz
deuteron: B/Larmor = 0.12435, k = 0.01536, tau of first maximum about 218.6 ns
angle between the two local fields = 7.119 deg
weak-coupling k = 0.01546
largest error of closed echo formulas = 2.9e-07
depth: proton 0.03065, deuteron 0.08048, ratio 2.6258
depth: spin 1/2 given the deuteron g factor 0.03065
weak-coupling depth: proton 0.03093, deuteron 0.08247
gamma ratio D/H = 0.15351, squared = 0.02356, inverse square = 42.44
r (nm), proton depth, deuteron depth, ratio:
  0.25  0.448803  0.928247  2.0683
  0.30  0.165309  0.404388  2.4463
  0.40  0.030649  0.080477  2.6258
  0.60  0.002713  0.007224  2.6630
  0.80  0.000483  0.001288  2.6660
depth ratio, r = 0.5 nm over 1.0 nm: 63.852
depth ratio, B0 = 0.35 T over 0.70 T (r = 0.6 nm): 3.9976
spin I, simulated depth relative to I=1/2, (4/3)I(I+1), r = 0.8 nm:
  1.0  2.6660  2.6667
  1.5  4.9971  5.0000
  2.5  11.6486  11.6667
orientation average, I=0.5: depth 0.01635, weak 0.01649
orientation average, I=1: depth 0.04309, weak 0.04398
orientation-averaged ratio D/H = 2.6355
proton depth with contact coupling 1.0 MHz = 0.03043
quadrupole coupling 0.2 MHz, r = 0.8 nm: first-period ratio D/H = 2.6523
quadrupole splitting = 0.0748 MHz, opposite phase at tau = 6.69 us
largest 1-V near that tau: with quadrupole 0.000656, without 0.001248
success
```
